# Thermal Shift of a Silicon Ring Resonance near 1550 nm: a program that tests the result

```python
"""
Thermal shift of a silicon ring resonance at fixed azimuthal order.

Result under test:
  d(lambda)/dT = lambda/ng * [Gc*tc + Gs*ts + a*(ng - Gc*D)]
and its short estimate lambda*tc/ng (Gc = 1, other terms dropped).
  lambda : vacuum wavelength (angstrom);  ng : group index of the guide
  Gc, Gs : d(effective index)/d(core index), d(.)/d(cladding index)
  tc, ts : thermo-optic coefficients of core and cladding (1/K)
  a      : uniform linear expansion (1/K)
  D      : E*d(core index)/dE, material dispersion of the core
The guide is a straight rectangular wire, solved with full-vector finite
differences on a staggered grid. Bending and stress are left out.
Resonances are found directly from index*length = order*wavelength.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs
from scipy.optimize import root_scalar
from scipy import constants as const

HC = const.h * const.c / const.e * 1e10      # eV angstrom
LAM0 = 15500.0                               # angstrom
TAU_CORE, NG_POSED = 1.86e-4, 4.2
TAU_CLAD, EXPANSION = 1.0e-5, 3.0e-6
N_CORE, NG_CORE, N_CLAD = 3.48, 3.60, 1.44
DISP = NG_CORE - N_CORE
WIDTH, HEIGHT, MARGIN = 5000.0, 2200.0, 5000.0
ORDER = 50


def axis_data(size, cells, scale, k0):
    """Forward difference and core shares at half points and nodes."""
    step = size / cells
    pad = int(round(MARGIN / step))
    total = cells + 2 * pad
    half = np.zeros(total)
    half[pad:pad + cells] = 1.0
    node = 0.5 * (half + np.roll(half, 1))
    diff = sp.diags([-np.ones(total), np.ones(total - 1)], [0, 1])
    return diff / (k0 * step * scale), half, node


def solve_mode(lam, d_core=0.0, d_clad=0.0, scale=1.0, cells=(20, 11)):
    """Fundamental mode: effective index and field-integral quantities."""
    k0 = 2 * np.pi / lam
    energy_ratio = LAM0 / lam
    n1 = N_CORE + DISP * (energy_ratio - 1) + d_core
    n2 = N_CLAD + d_clad
    dx, half_x, node_x = axis_data(WIDTH, cells[0], scale, k0)
    dy, half_y, node_y = axis_data(HEIGHT, cells[1], scale, k0)
    dxe = sp.kron(dx, sp.identity(len(half_y)), format="csr")
    dye = sp.kron(sp.identity(len(half_x)), dy, format="csr")
    dxh, dyh = -dxe.T.tocsr(), -dye.T.tocsr()
    shares = [np.outer(half_x, node_y).ravel(),
              np.outer(node_x, half_y).ravel(),
              np.outer(node_x, node_y).ravel()]
    eps = [s * n1**2 + (1 - s) * n2**2 for s in shares]
    exx, eyy = sp.diags(eps[0]), sp.diags(eps[1])
    inv_z = sp.diags(1 / eps[2])
    one = sp.identity(len(eps[0]))
    p_mat = sp.bmat([[dxe @ inv_z @ dyh, -(dxe @ inv_z @ dxh + one)],
                     [dye @ inv_z @ dyh + one, -(dye @ inv_z @ dxh)]])
    q_mat = sp.bmat([[dxh @ dye, -(dxh @ dxe + eyy)],
                     [dyh @ dye + exx, -(dyh @ dxe)]]).tocsr()
    operator = (p_mat.tocsr() @ q_mat).tocsc()
    start = np.random.default_rng(1).random(operator.shape[0])
    val, vec = eigs(operator, k=1, sigma=-6.5, v0=start)
    n_eff = np.sqrt(-val[0].real)
    field = vec[:, 0]
    field = (field * np.exp(-1j * np.angle(field[np.argmax(abs(field))]))).real
    ex, ey = np.split(field, 2)
    qx, qy = np.split(q_mat @ field, 2)
    ez = (dxh @ qy - dyh @ qx) / eps[2] / n_eff
    flux = np.sum(ex * qy - ey * qx) / n_eff
    core = sum(np.sum(s * f**2) for s, f in zip(shares, (ex, ey, ez)))
    clad = sum(np.sum((1 - s) * f**2) for s, f in zip(shares, (ex, ey, ez)))
    n1_group = n1 + DISP * energy_ratio
    return {"n": n_eff, "core": n1 * core / flux, "clad": n2 * clad / flux,
            "ng": (n1 * n1_group * core + n2**2 * clad) / flux,
            "x_share": np.sum(ex**2) / np.sum(field**2)}


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


base = solve_mode(LAM0)
n_eff, ng = base["n"], base["ng"]
g_core, g_clad = base["core"], base["clad"]
assert base["x_share"] > 0.8

# Field integrals against finite differences of the effective index
h = 1e-3
fd_core = (solve_mode(LAM0, d_core=h)["n"]
           - solve_mode(LAM0, d_core=-h)["n"]) / (2 * h)
fd_clad = (solve_mode(LAM0, d_clad=h)["n"]
           - solve_mode(LAM0, d_clad=-h)["n"]) / (2 * h)
fd_ng = n_eff + (solve_mode(LAM0 / (1 + h))["n"]
                 - solve_mode(LAM0 / (1 - h))["n"]) / (2 * h)
fd_scale = n_eff + (solve_mode(LAM0, scale=1 + h)["n"]
                    - solve_mode(LAM0, scale=1 - h)["n"]) / (2 * h)
expansion_factor = ng - g_core * DISP
assert close(g_core, fd_core, 1e-4)
assert close(g_clad, fd_clad, 1e-4)
assert close(ng, fd_ng, 1e-4)
assert close(expansion_factor, fd_scale, 1e-4)

# Direct resonances of a ring of fixed order, heated and cooled
length = ORDER * LAM0 / n_eff
DT = 10.0


def resonance(dt, all_effects):
    clad = TAU_CLAD * dt if all_effects else 0.0
    scale = 1 + EXPANSION * dt if all_effects else 1.0

    def mismatch(lam):
        mode = solve_mode(lam, TAU_CORE * dt, clad, scale)
        return mode["n"] * length * scale / ORDER - lam

    root = root_scalar(mismatch, method="secant", x0=LAM0, x1=LAM0 + 5,
                       xtol=1e-4)
    assert root.converged
    return root.root


hot_core, cold_core = resonance(DT, False), resonance(-DT, False)
hot_all, cold_all = resonance(DT, True), resonance(-DT, True)
direct_core = (hot_core - cold_core) / (2 * DT)
direct_all = (hot_all - cold_all) / (2 * DT)
direct_energy = (HC / hot_all - HC / cold_all) / (2 * DT)

part_core = LAM0 * g_core * TAU_CORE / ng
part_clad = LAM0 * g_clad * TAU_CLAD / ng
part_exp = LAM0 * EXPANSION * expansion_factor / ng
total = part_core + part_clad + part_exp
energy0 = HC / LAM0
total_energy = -energy0 * total / LAM0
wrong = LAM0 * g_core * TAU_CORE / n_eff
cap = LAM0 * TAU_CORE / NG_CORE
assert close(part_core, direct_core, 5e-4)
assert close(total, direct_all, 5e-4)
assert close(total_energy, direct_energy, 5e-4)
assert abs(wrong / direct_core - 1) > 0.3
assert direct_core < cap

# Posed estimate, and its standing against the solved wire
estimate = LAM0 * TAU_CORE / NG_POSED
estimate_energy = -energy0 * estimate / LAM0
assert round(estimate / 10, 2) == 0.07
assert close(ng, NG_POSED, 0.06)
assert close(estimate, direct_all, 0.25)

# Grid refinement
fine = solve_mode(LAM0, cells=(40, 18))
fine_core = LAM0 * fine["core"] * TAU_CORE / fine["ng"]
assert close(ng, fine["ng"], 0.02)
assert close(g_core, fine["core"], 0.02)
assert close(part_core, fine_core, 0.02)

print("POSED ESTIMATE")
print(f"wavelength                         {LAM0:.0f} angstrom")
print(f"photon energy                      {energy0:.5f} eV")
print(f"core thermo-optic coefficient      {TAU_CORE:.2e} 1/K")
print(f"group index, posed                 {NG_POSED:.1f}")
print(f"estimated shift                    {estimate:.4f} angstrom/K")
print(f"estimated shift, converted         {estimate / 10:.4f} nm/K")
print(f"estimated energy shift             {estimate_energy:.3e} eV/K")
print("MODEL WIRE, INPUTS")
print(f"width, height                      {WIDTH:.0f}, {HEIGHT:.0f} angstrom")
print(f"core index, core group index       {N_CORE:.2f}, {NG_CORE:.2f}")
print(f"core dispersion D                  {DISP:.2f}")
print(f"cladding index                     {N_CLAD:.2f}")
print(f"cladding thermo-optic coefficient  {TAU_CLAD:.1e} 1/K")
print(f"linear expansion                   {EXPANSION:.1e} 1/K")
print("MODEL WIRE, MODE")
print(f"effective index                    {n_eff:.4f}")
print(f"group index: fields, differences   {ng:.4f}, {fd_ng:.4f}")
print(f"core sensitivity: same two ways    {g_core:.4f}, {fd_core:.4f}")
print(f"cladding sensitivity: same         {g_clad:.4f}, {fd_clad:.4f}")
print(f"expansion factor: same             {expansion_factor:.4f}, "
      f"{fd_scale:.4f}")
print(f"core share w                       {g_core * NG_CORE / ng:.4f}")
print(f"share implied by the estimate      {NG_CORE / NG_POSED:.4f}")
print(f"finer grid: group index            {fine['ng']:.4f}")
print(f"finer grid: core sensitivity       {fine['core']:.4f}")
print(f"finer grid: core part of shift     {fine_core:.4f} angstrom/K")
print("MODEL RING")
print(f"order                              {ORDER}")
print(f"circumference                      {length:.0f} angstrom")
print(f"radius                             {length / (2*np.pi):.0f} angstrom")
print(f"temperature step, each way         {DT:.0f} K")
print(f"resonance cooled, all effects      {cold_all:.3f} angstrom")
print(f"resonance heated, all effects      {hot_all:.3f} angstrom")
print(f"core part, formula                 {part_core:.4f} angstrom/K")
print(f"core part, direct resonances       {direct_core:.4f} angstrom/K")
print(f"cladding part                      {part_clad:.4f} angstrom/K")
print(f"expansion part                     {part_exp:.4f} angstrom/K")
print(f"total, formula                     {total:.4f} angstrom/K")
print(f"total, direct resonances           {direct_all:.4f} angstrom/K")
print(f"total, converted                   {direct_all / 10:.4f} nm/K")
print(f"total energy shift, direct         {direct_energy:.3e} eV/K")
print(f"estimate / direct total            {estimate / direct_all:.3f}")
print(f"cap on core part                   {cap:.4f} angstrom/K")
print(f"core part if divided by n_eff      {wrong:.4f} angstrom/K")
print("verified")
```

Running it gives:

```
POSED ESTIMATE
wavelength                         15500 angstrom
photon energy                      0.79990 eV
core thermo-optic coefficient      1.86e-04 1/K
group index, posed                 4.2
estimated shift                    0.6864 angstrom/K
estimated shift, converted         0.0686 nm/K
estimated energy shift             -3.542e-05 eV/K
MODEL WIRE, INPUTS
width, height                      5000, 2200 angstrom
core index, core group index       3.48, 3.60
core dispersion D                  0.12
cladding index                     1.44
cladding thermo-optic coefficient  1.0e-05 1/K
linear expansion                   3.0e-06 1/K
MODEL WIRE, MODE
effective index                    2.4475
group index: fields, differences   4.1821, 4.1821
core sensitivity: same two ways    1.0658, 1.0658
cladding sensitivity: same         0.2397, 0.2397
expansion factor: same             4.0542, 4.0542
core share w                       0.9175
share implied by the estimate      0.8571
finer grid: group index            4.1865
finer grid: core sensitivity       1.0676
finer grid: core part of shift     0.7352 angstrom/K
MODEL RING
order                              50
circumference                      316645 angstrom
radius                             50396 angstrom
temperature step, each way         10 K
resonance cooled, all effects      15492.113 angstrom
resonance heated, all effects      15507.888 angstrom
core part, formula                 0.7347 angstrom/K
core part, direct resonances       0.7347 angstrom/K
cladding part                      0.0089 angstrom/K
expansion part                     0.0451 angstrom/K
total, formula                     0.7887 angstrom/K
total, direct resonances           0.7887 angstrom/K
total, converted                   0.0789 nm/K
total energy shift, direct         -4.070e-05 eV/K
estimate / direct total            0.870
cap on core part                   0.8008 angstrom/K
core part if divided by n_eff      1.2555 angstrom/K
verified
```
